\section*{Boron spike under a growing SiGe layer: a four-slice model}

\subsection*{Question and conventions}

A boron-doped spike lies in a SiGe base, and undoped or n-type material grows on top of it while the boron diffuses. For the growing layer the spike plays the part of the substrate. I want the boron profile in the new layer, the width of the transition and the shift of the junction, from a model small enough to count by hand.

I put $x=0$ at the upper edge of the spike, with $x$ positive towards the growing surface. At time $t=0$ the surface is at $x=0$ and the spike is a box of concentration $N_b$. The surface then moves as $x=vt$. I treat the whole stack as one uniform medium with a constant diffusivity $D$, no electric field and no loss of boron from the crystal. All parameters belong to this model system. I assume $v=0.1$ nm/s, $D=0.02$ nm$^2$/s and $N_b=0.02$ nm$^{-3}$.

\subsection*{The model}

I cut the crystal into slices of thickness $a$, numbered so that slice $j$ is centred at $x=(j-\tfrac12)a$. Slice 0 is the top of the spike. One step lasts $\tau=a/v$ and has two parts:
\begin{enumerate}
\item a new, empty slice is added on top;
\item each boron atom moves up one slice with probability $\tfrac14$, moves down one with probability $\tfrac14$, or stays with probability $\tfrac12$.
\end{enumerate}
The mean square displacement per step is $a^2/2$. Setting it equal to $2D\tau$ gives
\begin{equation}
D=\frac{a^2}{4\tau},\qquad a=\frac{4D}{v}.
\end{equation}
So $v$ and $D$ fix the slice: $a=0.800$ nm and $\tau=8.00$ s.

Now the step that makes the model solvable. Before step $m$ no boron lies above slice $m-1$. Slice $m$ is added first, so an atom that moves up always finds a slice to move into, and afterwards no boron lies above slice $m$. By induction the surface never stops a jump. The atoms move as they would in an infinite crystal, and this holds for every number of steps $n$.

One step is the same as two independent half-steps of $\pm a/2$. After $n$ steps an atom has therefore moved by $k$ slices with probability
\begin{equation}
P_n(k)=\frac{1}{4^n}\binom{2n}{n+k},\qquad |k|\le n,
\end{equation}
and $P_n(k)=0$ otherwise.

Let the spike be $w$ slices thick. Boron reaches slice $j\ge1$ from slices $0,-1,\dots,-(w-1)$. An atom from below the spike would have to move at least $w+1$ slices, which is impossible if $w\ge n$. For $w\ge n$ the growing layer thus cannot tell the spike from a substrate of unlimited depth, and
\begin{equation}
\frac{N_j}{N_b}=F_j=\frac{1}{4^n}\sum_{k=j}^{n}\binom{2n}{n+k},\qquad j\ge 1.
\label{eq:F}
\end{equation}

I take $n=w=4$. The grown layer is then $3.20$ nm thick after $32.0$ s, and
\begin{equation}
F_1=\frac{93}{256},\quad F_2=\frac{37}{256},\quad F_3=\frac{9}{256},\quad F_4=\frac{1}{256}.
\end{equation}

\subsection*{Widths and dose}

For a spike of unlimited depth, the difference $F_j-F_{j+1}=P_n(j)$ is the gradient of the transition. Its variance is
\begin{equation}
\sigma^2=a^2\sum_k k^2P_n(k)=\frac{n a^2}{2}=2Dt .
\end{equation}
I use $\sigma$ as the transition width; here $\sigma=1.13$ nm.

The spike itself broadens by the same amount, because the variances of independent displacements add:
\begin{equation}
\sigma_{\rm spike}^2=\frac{(w^2-1)a^2}{12}+2Dt .
\end{equation}
Its rms width goes from $0.894$ nm to $1.44$ nm.

The boron that has crossed $x=0$, per unit area, is
\begin{equation}
Q=N_b a\sum_{j\ge1}F_j=N_b a\sum_{k\ge1}kP_n(k)=N_b a\,\frac{n}{2^{2n+1}}\binom{2n}{n}.
\end{equation}
Expressed as a thickness of spike material, $Q/N_b=0.438$ nm.

\subsection*{The general statement}

In the continuum the boron obeys $\partial_tN=D\,\partial_x^2N$ for $x<vt$. The total amount changes at the rate $D\,\partial_xN+vN$, taken at the surface. No boron is lost, so
\begin{equation}
D\,\partial_xN+vN=0\qquad\text{at }x=vt .
\label{eq:bc}
\end{equation}
I start from $N=N_b$ for all $x<0$ and define
\begin{equation}
z=\frac{x}{2\sqrt{Dt}},\qquad \beta=v\sqrt{t/D},\qquad q=\beta-z .
\end{equation}
The solution is $N=N_bU$ with
\begin{equation}
U=\tfrac12\,\mathrm{erfc}\,z+\tfrac12e^{\beta^2-2\beta z}(1+2\beta q)\,\mathrm{erfc}\,q-\frac{\beta}{\sqrt\pi}e^{-z^2}.
\label{eq:U}
\end{equation}
Substitution satisfies the diffusion equation. For $t\to0$ at fixed $x<0$ the first term tends to 1 and the others to 0. For the surface condition I differentiate at fixed $\beta$ and find
\begin{equation}
\partial_zU+2\beta U=\beta\left[\mathrm{erfc}\,z-e^{\beta^2-2\beta z}\,\mathrm{erfc}\,q\right].
\end{equation}
At the surface $z=q=\beta/2$, the exponential equals 1 and the bracket vanishes. This is condition (\ref{eq:bc}) in scaled form.

Next I let $\beta$ grow at fixed $z$. The large-argument series of $\mathrm{erfc}\,q$ gives
\begin{equation}
U-\tfrac12\,\mathrm{erfc}\,z=\frac{e^{-z^2}}{\sqrt\pi}\left[-\frac{z}{2q^2}+\frac{1}{2q^3}+O(q^{-4})\right].
\end{equation}
The surface terms vanish as $\beta^{-2}$, and for $v\sqrt{t/D}\gg1$
\begin{equation}
N=\frac{N_b}{2}\,\mathrm{erfc}\!\left(\frac{x}{2\sqrt{Dt}}\right).
\label{eq:erfc}
\end{equation}

\subsection*{Comparison}

In the slice model $2\sqrt{Dt}=a\sqrt n$ and $\beta=2\sqrt n$. Many slices and fast growth are therefore the same limit. At the slice centres $z=(j-\tfrac12)/\sqrt n$, and by the central limit theorem $F_j$ tends to $\tfrac12\mathrm{erfc}\,z$ as $n\to\infty$ at fixed $z$. For $n=4$ I have $\beta=4$. Concentrations in percent of $N_b$:

\begin{center}
\begin{tabular}{ccccc}
slice $j$ & centre (nm) & $F_j$ & $\tfrac12\mathrm{erfc}\,z$ & $U$ \\
\hline
1 & 0.400 & 36.33 & 36.18 & 36.17 \\
2 & 1.20 & 14.45 & 14.44 & 13.80 \\
3 & 2.00 & 3.52 & 3.85 & 3.23 \\
4 & 2.80 & 0.39 & 0.67 & 0.38 \\
\end{tabular}
\end{center}

The columns $F_j$ and $\tfrac12\mathrm{erfc}\,z$ differ by less than one hundredth of $N_b$ in each slice. The transition variance $2Dt$ agrees without any limit. For the dose, integrating (\ref{eq:erfc}) over $x>0$ gives $Q/N_b=\sqrt{Dt/\pi}=0.451$ nm, to be set against the counted value above.

\subsection*{Junction shift}

I add a uniform donor concentration $N_e$, the same in the spike and in the grown layer, and take all dopants as ionised. A uniform concentration stays uniform under diffusion. The junction lies where $N=N_e$, so (\ref{eq:erfc}) gives
\begin{equation}
x_j=2\sqrt{Dt}\;\mathrm{erfc}^{-1}\!\left(\frac{2N_e}{N_b}\right),\qquad 0<N_e<\frac{N_b}{2}.
\end{equation}
The upper bound on $N_e$ makes the shift positive, into the grown layer. With an assumed $N_e=0.001$ nm$^{-3}$ the shift is $x_j=1.86$ nm.

In the slice model $F_2>N_e/N_b>F_3$, which places the junction between the centres of slices 2 and 3. Linear interpolation between them gives $1.89$ nm.

\subsection*{A store on the surface}

Now let some boron ride on the growing surface. At $t=0$ this store holds $S_0=gN_ba$ atoms per unit area. After the jumps of each step a fraction $1-r$ of the store is buried in the new slice, and the fraction $r$ rides on. Nothing returns from the crystal to the store. Slice $j$ receives
\begin{equation}
B_j=\frac{S_0}{a}(1-r)\,r^{\,j-1}.
\end{equation}
This is the average over slice $j$ of
\begin{equation}
B(x)=\frac{S_0}{x_m}e^{-x/x_m},\qquad x_m=\frac{a}{\ln(1/r)},
\end{equation}
as integration from $(j-1)a$ to $ja$ shows. In this model a store that loses a fixed fraction per slice thus leaves an exponential burial record. With assumed $r=0.8$ and $g=0.05$ the decay length is $x_m=3.59$ nm.

The record keeps this form if the buried atoms stay where they are. If they jump like the others, each deposit spreads from the step after its burial:
\begin{equation}
R_j=\frac{S_0}{a}(1-r)\sum_{m=1}^{n}r^{\,m-1}P_{n-m}(j-m).
\end{equation}
The surface is again out of reach, by the same induction. The rules are linear, so the total is $N_bF_j+R_j$. In percent of $N_b$:

\begin{center}
\begin{tabular}{cccc}
slice $j$ & $B_j$ (fixed) & $R_j$ (jumping) & $N_bF_j+R_j$ \\
\hline
1 & 1.00 & 0.51 & 36.84 \\
2 & 0.80 & 0.69 & 15.15 \\
3 & 0.64 & 0.61 & 4.13 \\
4 & 0.51 & 0.74 & 1.13 \\
\end{tabular}
\end{center}

In slice 4 the store supplies more boron than diffusion from the spike does. The interpolated junction moves outwards, from $1.89$ nm to $1.94$ nm.

So the four slices carry both parts of the result: a diffused step of variance $2Dt$, whose continuum limit is the complementary error function, and a deposit from the surface store, which is exponential when buried atoms stay fixed.